# Damped Newton iteration for the nonlinear Poisson equation in a gated fin: a program that tests the result

```python
"""Damped Newton iteration for the nonlinear Poisson equation in a gated fin.

Result under test: the box-method equations
    sum_j c_ij (phi_i - phi_j) + a_i (n_i - p_i - N_i) = 0
are the gradient of a strictly convex function F(phi), so they have one
solution, and Newton steps with backtracking on F reach it from any start.
phi: potential from the intrinsic level (V); n, p: Boltzmann densities (nm^-3)
c: edge capacitance (e/(V nm)); a: silicon area of a node (nm^2)
N: donors minus acceptors (nm^-3)
F: minus the grand potential per length at fixed electrode voltages (eV/nm)
lambda: Newton decrement, lambda^2 = step.H.step, H = Hessian of F
sigma: largest Newton step on silicon nodes divided by kT/e
"""
from types import SimpleNamespace
import numpy as np
import scipy.constants as sc
from scipy.integrate import trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import spsolve

np.seterr(over="ignore", invalid="ignore")
EPS0 = sc.epsilon_0 / sc.e * 1e-9                    # e/(V nm)
H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18        # eV nm^2
K_SI, K_OX, K_HF = 11.7, 3.9, 20.0                   # relative permittivities
GAP, NV300 = 1.12, 1.8e19 * 1e-21                    # eV, nm^-3
M_LONG, M_TRANS = 0.92, 0.19                         # electron masses / m_e
HALF_W, HEIGHT, T_IL, T_HK = 4.0, 30.0, 1.0, 2.0     # nm
HALF_PITCH, T_BOX = 15.0, 20.0                       # nm
ACCEPTORS = 1e17 * 1e-21                             # nm^-3
GATE_OFFSET, BACK, V_ON = 0.2, -0.3, 0.7             # V
ALPHA = 0.1                                          # required decrease of F / (t lambda^2)


def thermal(temperature):
    """Thermal voltage, conduction-band density of states, intrinsic density."""
    vt = sc.k * temperature / sc.e
    dos_mass = (M_LONG * M_TRANS**2) ** (1 / 3)
    nc = 12 * (dos_mass * vt / (4 * np.pi * H2M)) ** 1.5
    nv = NV300 * (temperature / 300) ** 1.5
    return vt, nc, np.sqrt(nc * nv) * np.exp(-GAP / (2 * vt))


VT, NC, NI = thermal(300.0)


def assemble(x, y, kappa, silicon, fixed, values, doping, vt=VT, ni=NI):
    """Box method on a tensor mesh; kappa and silicon are given per cell."""
    dx, dy = np.diff(x)[:, None], np.diff(y)[None, :]
    nx, ny = len(x), len(y)
    face_x, face_y = np.zeros((nx - 1, ny)), np.zeros((nx, ny - 1))
    area = np.zeros((nx, ny))
    face_x[:, :-1] += kappa * dy / 2
    face_x[:, 1:] += kappa * dy / 2
    face_y[:-1, :] += kappa * dx / 2
    face_y[1:, :] += kappa * dx / 2
    quarter = silicon * dx * dy / 4
    for i in (0, 1):
        for j in (0, 1):
            area[i:nx - 1 + i, j:ny - 1 + j] += quarter
    node = np.arange(nx * ny).reshape(nx, ny)
    first = np.concatenate([node[:-1].ravel(), node[:, :-1].ravel()])
    second = np.concatenate([node[1:].ravel(), node[:, 1:].ravel()])
    cap = EPS0 * np.concatenate([(face_x / dx).ravel(), (face_y / dy).ravel()])
    rows = np.arange(len(cap))
    ones = np.ones(len(cap))
    diff = csr_matrix((np.concatenate([-ones, ones]),
                       (np.concatenate([rows, rows]),
                        np.concatenate([first, second]))),
                      shape=(len(cap), nx * ny))
    return SimpleNamespace(
        x=x, y=y, diff=diff, cap=cap, stiff=(diff.T @ diags(cap) @ diff).tocsr(),
        area=area.ravel(), si=area.ravel() > 0, free=~fixed.ravel(),
        values=values.ravel(), doping=doping, vt=vt, ni=ni)


def carriers(dev, phi):
    n, p = np.zeros_like(phi), np.zeros_like(phi)
    n[dev.si] = dev.ni * np.exp(phi[dev.si] / dev.vt)
    p[dev.si] = dev.ni * np.exp(-phi[dev.si] / dev.vt)
    return n, p


def energy(dev, phi):
    """The convex function F, straight from its definition."""
    n, p = carriers(dev, phi)
    field_part = 0.5 * np.sum(dev.cap * (dev.diff @ phi) ** 2)
    return field_part + np.sum(dev.area * (dev.vt * (n + p) - dev.doping * phi))


def residual(dev, phi):
    n, p = carriers(dev, phi)
    return dev.stiff @ phi + dev.area * (n - p - dev.doping)


def with_contacts(dev, start):
    return np.where(dev.free, start, dev.values)


def newton(dev, start, damped=True, limit=1000):
    """Returns potential, list of (sigma, t, lambda), success, change of F."""
    phi = with_contacts(dev, start)
    free = dev.free
    stiff = dev.stiff[free][:, free]
    si = dev.si[free]
    area = dev.area[free][si]
    log, total = [], 0.0
    for _ in range(limit):
        n, p = carriers(dev, phi)
        if not np.all(np.isfinite(n + p)):
            return phi, log, False, total
        grad = residual(dev, phi)[free]
        hess = stiff + diags((dev.area * (n + p) / dev.vt)[free])
        step = spsolve(hess.tocsc(), -grad, permc_spec="MMD_AT_PLUS_A")
        lam2 = -grad @ step
        bend = 0.5 * step @ (stiff @ step)
        ns, ps = n[free][si], p[free][si]
        t = 1.0
        while True:
            s = t * step[si] / dev.vt
            growth = t * t * bend + dev.vt * np.sum(
                area * (ns * (np.expm1(s) - s) + ps * (np.expm1(-s) + s)))
            if not damped or growth <= (1 - ALPHA) * t * lam2:
                break
            t /= 2
            assert t > 1e-12, "line search failed"
        phi[free] += t * step
        total += growth - t * lam2
        log.append((np.max(np.abs(step[si])) / dev.vt, t, np.sqrt(max(lam2, 0))))
        if np.max(np.abs(step)) < 1e-9:
            return phi, log, True, total
    return phi, log, False, total


def mesh(segments, level):
    parts = [np.linspace(a, b, k * level + 1)[:-1] for a, b, k in segments]
    return np.concatenate(parts + [[segments[-1][1]]])


def fin(level, gate_voltage, temperature=300.0, back=BACK):
    """Half of one fin period; mirror planes at x = 0 and x = HALF_PITCH."""
    side, top = HALF_W + T_IL + T_HK, HEIGHT + T_IL + T_HK
    x = mesh([(0, HALF_W, 8), (HALF_W, HALF_W + T_IL, 2),
              (HALF_W + T_IL, side, 2), (side, HALF_PITCH, 4)], level)
    y = mesh([(-T_BOX, -2, 9), (-2, 0, 4), (0, T_HK, 4), (T_HK, HEIGHT - 2, 26),
              (HEIGHT - 2, HEIGHT, 4), (HEIGHT, HEIGHT + T_IL, 2),
              (HEIGHT + T_IL, top, 2)], level)
    cx, cy = np.meshgrid((x[1:] + x[:-1]) / 2, (y[1:] + y[:-1]) / 2, indexing="ij")
    silicon = (cx < HALF_W) & (cy > 0) & (cy < HEIGHT)
    layer = (cx < HALF_W + T_IL) & (cy > 0) & (cy < HEIGHT + T_IL) & ~silicon
    kappa = np.where(silicon, K_SI, np.where(layer | (cy < 0), K_OX, K_HF))
    gx, gy = np.meshgrid(x, y, indexing="ij")
    gate = ((gx > side - 1e-9) & (gy > T_HK - 1e-9)) | (gy > top - 1e-9)
    bottom = gy < -T_BOX + 1e-9
    values = np.where(gate, gate_voltage + GATE_OFFSET, np.where(bottom, back, 0.0))
    vt, _, ni = thermal(temperature)
    dev = assemble(x, y, kappa, silicon, gate | bottom, values, -ACCEPTORS, vt, ni)
    dev.layer = layer
    return dev


def line_density(dev, phi):
    """Electrons per nm of fin length, both halves."""
    return 2 * np.sum(dev.area * carriers(dev, phi)[0])


def peak_layer_field(dev, phi):
    """Largest cell field in the SiO2 layer, MV/cm."""
    f = phi.reshape(len(dev.x), len(dev.y))
    ex = (f[1:, :-1] - f[:-1, :-1] + f[1:, 1:] - f[:-1, 1:]) / 2
    ey = (f[:-1, 1:] - f[:-1, :-1] + f[1:, 1:] - f[1:, :-1]) / 2
    size = np.hypot(ex / np.diff(dev.x)[:, None], ey / np.diff(dev.y)[None, :])
    return 10 * np.max(size[dev.layer])


# ---- discretization against two analytic solutions --------------------------
def film_error(cells):
    """Undoped film with oxide and gate, electrons only, one dimension."""
    x = np.concatenate([np.linspace(0, 4, 4 * cells + 1),
                        np.linspace(4, 5, cells + 1)[1:]])
    y = np.array([0.0, 1.0])
    silicon = ((x[1:] + x[:-1]) / 2 < 4)[:, None]
    fixed = np.repeat((x > 5 - 1e-9)[:, None], 2, axis=1)
    dev = assemble(x, y, np.where(silicon, K_SI, K_OX), silicon, fixed,
                   0.9 * fixed, 0.0)
    phi, _, ok, _ = newton(dev, np.zeros(2 * len(x)))
    assert ok
    es, eo = EPS0 * K_SI, EPS0 * K_OX

    def centre(k):
        return VT * np.log(2 * es * VT * k * k / NI)

    def mismatch(k):
        surface = centre(k) - 2 * VT * np.log(np.cos(4 * k))
        return es * 2 * VT * k * np.tan(4 * k) - eo * (0.9 - surface)

    k = brentq(mismatch, 1e-6, np.pi / 8 * (1 - 1e-9), xtol=1e-15)
    inside = x < 4 + 1e-9
    exact = centre(k) - 2 * VT * np.log(np.cos(k * x[inside]))
    return np.max(np.abs(phi.reshape(-1, 2)[inside, 0] - exact))


def liouville_error(cells):
    """Silicon square with the exact radial solution on its boundary."""
    x = np.linspace(0, 4, cells + 1)
    gx, gy = np.meshgrid(x, x, indexing="ij")
    a2 = 64.0
    density = EPS0 * K_SI * VT * 8 * a2 / (a2 - gx**2 - gy**2) ** 2
    exact = VT * np.log(density / NI)
    fixed = np.ones_like(gx, dtype=bool)
    fixed[1:-1, 1:-1] = False
    cell = np.ones((cells, cells))
    dev = assemble(x, x, K_SI * cell, cell, fixed, exact, 0.0)
    phi, _, ok, _ = newton(dev, np.zeros(exact.size))
    assert ok
    return np.max(np.abs(phi - exact.ravel()))


film = [film_error(c) for c in (10, 20)]
square = [liouville_error(c) for c in (8, 16)]
assert 3.3 < film[0] / film[1] < 4.7 and film[1] < 1e-3
assert 3.3 < square[0] / square[1] < 4.7 and square[1] < 1e-4

# ---- convexity, uniqueness and step bounds on a coarse fin mesh --------------
rng = np.random.default_rng(7)
coarse = fin(1, V_ON)
size = len(coarse.area)
trial = with_contacts(coarse, rng.uniform(0, 0.6, size))
direction = rng.normal(size=size) * coarse.free
shift = 1e-5
slope = (energy(coarse, trial + shift * direction)
         - energy(coarse, trial - shift * direction)) / (2 * shift)
terms = residual(coarse, trial) * direction
assert abs(slope - terms.sum()) < 1e-6 * np.abs(terms).sum()

floating = eigh(coarse.stiff.toarray(), eigvals_only=True, subset_by_index=[0, 1])
assert abs(floating[0]) < 1e-11 and floating[1] > 1e-7
modes = eigh(coarse.stiff[coarse.free][:, coarse.free].toarray(),
             subset_by_index=[0, 0])
m_min = modes[0][0]
assert m_min > 1e-7

zero = np.zeros(size)
best, log0, ok, drop = newton(coarse, zero)
assert ok
start_energy, best_energy = energy(coarse, with_contacts(coarse, zero)), energy(coarse, best)
assert abs(best_energy - start_energy - drop) < 1e-9 * max(1, abs(start_energy))
soft = np.zeros(size)
soft[coarse.free] = modes[1][:, 0]
for amplitude in (0.01, 0.1, 1.0):
    for d in (soft, -soft, direction / np.linalg.norm(direction)):
        rise = energy(coarse, best + amplitude * d) - best_energy
        assert rise >= 0.5 * m_min * amplitude**2 - 1e-11

starts = [np.full(size, -1.0), np.full(size, 1.5)]
starts += [rng.uniform(-1, 1.5, size) for _ in range(4)]
logs, spread = [log0], 0.0
for start in starts:
    other, log, ok, _ = newton(coarse, start)
    assert ok
    logs.append(log)
    spread = max(spread, np.max(np.abs(other - best)))
assert spread < 1e-8

stress = fin(1, 20.0)
_, stress_log, stress_ok, _ = newton(stress, zero)
_, _, plain_ok, _ = newton(stress, zero, damped=False)
assert stress_ok and not plain_ok
logs.append(stress_log)
for log in logs:
    for k, (sigma, t, lam) in enumerate(log):
        assert t >= min(1.0, 1 / (2 * sigma)) * (1 - 1e-12)
        if sigma <= 1 and k + 1 < len(log):
            bound = (np.e - 2) * np.exp(sigma / 2) * sigma * lam
            assert log[k + 1][2] <= bound * (1 + 1e-6) + 1e-10
large_steps = sum(entry[0] > 0.5 for entry in log0)
step_bound = 4 * (start_energy - best_energy) / (ALPHA * m_min * VT**2)
assert large_steps <= step_bound

# ---- worked example ----------------------------------------------------------
table = []
for voltage in (0.0, 0.1, 0.3, 0.5, V_ON):
    medium = fin(2, voltage)
    phi2, log, ok, _ = newton(medium, np.zeros(len(medium.area)))
    plain, plain_log, ok2, _ = newton(medium, np.zeros(len(medium.area)), damped=False)
    assert ok and ok2 and np.max(np.abs(plain - phi2)) < 1e-8
    table.append((voltage, line_density(medium, phi2), len(log), len(plain_log)))
swing = 100 / np.log10(table[1][1] / table[0][1])
fine = fin(4, V_ON)
phi4, history, ok, _ = newton(fine, np.zeros(len(fine.area)))
assert ok
dens = [line_density(coarse, best), line_density(medium, phi2), line_density(fine, phi4)]
assert abs(dens[2] - dens[1]) < abs(dens[1] - dens[0])
grid4 = phi4.reshape(len(fine.x), len(fine.y))


def at(xpos, ypos):
    return grid4[np.argmin(abs(fine.x - xpos)), np.argmin(abs(fine.y - ypos))]


points = [at(0, 15), at(HALF_W, 15), at(HALF_W, HEIGHT)]
sheet = dens[2] / (2 * HEIGHT + 2 * HALF_W) * 1e14

# ---- size of neglected effects -----------------------------------------------
z = np.arange(0, 9, 0.01)
eta_table = np.linspace(-30, 15, 451)
fd_values = np.array([4 / np.sqrt(np.pi) * trapezoid(
    z**2 / (1 + np.exp(z**2 - e)), z) for e in eta_table])
log_fd = CubicSpline(eta_table, np.log(fd_values))
k = np.arange(1, 60)
series = np.sum((-1.0) ** (k + 1) * np.exp(-k) / k**1.5)
assert abs(np.exp(log_fd(-1.0)) / series - 1) < 1e-6


def fermi_density(dev, start):
    """Same fin with Fermi-Dirac electrons, started from the Boltzmann result."""
    phi, free, si = start.copy(), dev.free, dev.si
    for _ in range(50):
        _, p = carriers(dev, phi)
        n, dn = np.zeros_like(phi), np.zeros_like(phi)
        eta = phi[si] / VT - np.log(NC / NI)
        n[si] = NC * np.exp(log_fd(eta))
        dn[si] = n[si] * log_fd(eta, 1) / VT
        grad = dev.stiff @ phi + dev.area * (n - p - dev.doping)
        hess = dev.stiff[free][:, free] + diags((dev.area * (dn + p / VT))[free])
        step = spsolve(hess.tocsc(), -grad[free], permc_spec="MMD_AT_PLUS_A")
        phi[free] += step
        if np.max(np.abs(step)) < 1e-9:
            return 2 * np.sum(dev.area * n)
    raise AssertionError("Fermi-Dirac iteration did not converge")


def quantum_ratio(x, phi):
    """Quantum / classical Boltzmann density between hard walls, ground levels."""
    h, quantum, ground = x[1] - x[0], 0.0, []
    for mass, valleys, plane_mass in ((M_LONG, 2, M_TRANS),
                                      (M_TRANS, 4, np.sqrt(M_LONG * M_TRANS))):
        hop = H2M / (mass * h * h)
        levels = eigh_tridiagonal(2 * hop - phi[1:-1], -hop * np.ones(len(x) - 3),
                                  eigvals_only=True)
        quantum += valleys * plane_mass * VT / (2 * np.pi * H2M) * np.sum(
            np.exp(-levels / VT))
        ground.append(levels[0])
    return quantum / (NC * trapezoid(np.exp(phi / VT), x)), ground


wide = np.linspace(0, 60, 1001)
wave = [np.sqrt(4 * np.pi * H2M / (mass * VT)) for mass in (M_LONG, M_TRANS)]
expected = 1 - (wave[0] + 2 * wave[1]) / 3 / (2 * 60)
assert abs(quantum_ratio(wide, 0 * wide)[0] - expected) < 2e-3

mid = grid4[:, np.argmin(abs(fine.y - 15))]
inside = fine.x < HALF_W + 1e-9
xh, ph = fine.x[inside], mid[inside]
cut = CubicSpline(np.concatenate([-xh[:0:-1], xh]), np.concatenate([ph[:0:-1], ph]))
xq = np.linspace(-HALF_W, HALF_W, 401)
ratio, ground = quantum_ratio(xq, cut(xq))
lift = [1e3 * (g + np.max(cut(xq))) for g in ground]
quantum_shift = -VT * np.log(ratio)


def changed(dev):
    phi, _, ok, _ = newton(dev, phi2)
    assert ok
    return 100 * (line_density(dev, phi) / dens[1] - 1)


fermi_change = 100 * (fermi_density(medium, phi2) / dens[1] - 1)
quantum_change = changed(fin(2, V_ON - quantum_shift))
hot_change = changed(fin(2, V_ON, temperature=373.0))
back_change = changed(fin(2, V_ON, back=BACK + 0.8))
il_field = 10 * (at(HALF_W + T_IL, 15) - at(HALF_W, 15)) / T_IL
hk_field = 10 * (at(HALF_W + T_IL + T_HK, 15) - at(HALF_W + T_IL, 15)) / T_HK
BARRIER_OX, BARRIER_HF, MASS_OX, MASS_HF = 3.1, 1.5, 0.5, 0.17
action = 0.0
for a, b, barrier, mass in ((HALF_W, HALF_W + T_IL, BARRIER_OX, MASS_OX),
                            (HALF_W + T_IL, HALF_W + T_IL + T_HK, BARRIER_HF, MASS_HF)):
    xt = np.linspace(a, b, 201)
    height = barrier - np.interp(xt, fine.x, mid) - ground[0]
    action += 2 * trapezoid(np.sqrt(mass * np.maximum(height, 0) / H2M), xt)
leak = sheet * sc.e * (lift[0] * 1e-3 * sc.e / sc.h) * np.exp(-action)

# ---- printed numbers -----------------------------------------------------------
print(f"fin width, height: {2*HALF_W:.0f}, {HEIGHT:.0f} nm; pitch {2*HALF_PITCH:.0f} nm")
print(f"SiO2, HfO2, buried oxide: {T_IL:.0f}, {T_HK:.0f}, {T_BOX:.0f} nm")
print(f"relative permittivity Si, SiO2, HfO2: {K_SI}, {K_OX}, {K_HF}")
print(f"acceptors: {ACCEPTORS*1e21:.1e} cm^-3; gap {GAP} eV; Nv {NV300*1e21:.1e} cm^-3")
print(f"gate offset, back potential: {GATE_OFFSET}, {BACK} V")
print(f"masses: {M_LONG}, {M_TRANS} m_e; alpha = {ALPHA}")
print(f"kT/e at 300 K: {VT*1e3:.3f} mV")
print(f"Nc, n_i: {NC*1e21:.3e}, {NI*1e21:.3e} cm^-3")
print(f"film test, max error at h, h/2: {film[0]*1e3:.4f}, {film[1]*1e3:.4f} mV")
print(f"Liouville test, same: {square[0]*1e6:.4f}, {square[1]*1e6:.4f} uV")
print(f"coarse mesh: {coarse.free.sum()} unknowns; fine: {fine.free.sum()}")
print(f"smallest eigenvalue of K, coarse: {m_min:.3e} e/(V nm)")
print(f"F at zero start, at solution: {start_energy:.5f}, {best_energy:.5f} eV/nm")
print(f"spread of solutions from {len(logs)-1} starts: {spread:.1e} V")
print(f"iterations from -1 V, +1.5 V: {len(logs[1])}, {len(logs[2])}")
print(f"iterations from random starts: {[len(g) for g in logs[3:7]]}")
print(f"steps with sigma > 1/2: {large_steps}; proven bound {step_bound:.1e}")
print(f"20 V stress: damped {len(stress_log)} iterations; undamped overflows")
print(f"Newton history, fine mesh, V_G = {V_ON} V, {len(history)} iterations")
print("  k, sigma, t, lambda in (eV/nm)^(1/2)")
shown = sorted(set(range(min(4, len(history))))
               | set(range(max(0, len(history) - 6), len(history))))
for i in shown:
    print(f"  {i+1}, {history[i][0]:.3e}, {history[i][1]:.5f}, {history[i][2]:.3e}")
print("V_G (V), electrons (cm^-1), damped, undamped iterations; medium mesh")
for row in table:
    print(f"  {row[0]:.1f}, {row[1]*1e7:.4e}, {row[2]}, {row[3]}")
print(f"swing 0 to 0.1 V: {swing:.2f}; kT ln10/e: {VT*np.log(10)*1e3:.2f} mV/decade")
print("electrons, coarse, medium, fine: "
      + ", ".join(f"{d*1e7:.4e}" for d in dens) + " cm^-1")
print(f"fine mesh, electrons per gated perimeter: {sheet:.3e} cm^-2")
print("potential centre, sidewall, top corner: "
      + ", ".join(f"{v:.4f}" for v in points) + " V")
print("density at these points: "
      + ", ".join(f"{NI*np.exp(v/VT)*1e21:.3e}" for v in points) + " cm^-3")
print(f"Fermi-Dirac change of electrons: {fermi_change:.2f} %")
print(f"ground level above band minimum: {lift[0]:.1f}, {lift[1]:.1f} meV")
print(f"quantum/classical density at fixed potential: {ratio:.4f}")
print(f"equal gate shift (gives about half the self-consistent loss): {quantum_shift*1e3:.1f} mV; electrons {quantum_change:.2f} %")
print(f"373 K: {hot_change:.2f} %; back potential +0.8 V: {back_change:.2f} %")
print(f"sidewall field SiO2, HfO2: {il_field:.3f}, {hk_field:.3f} MV/cm")
print(f"peak SiO2 field, medium, fine: {peak_layer_field(medium, phi2):.2f}, "
      f"{peak_layer_field(fine, phi4):.2f} MV/cm")
print(f"barriers SiO2, HfO2: {BARRIER_OX}, {BARRIER_HF} eV; "
      f"masses {MASS_OX}, {MASS_HF} m_e")
print(f"WKB transmission: {np.exp(-action):.1e}; gate leakage {leak:.1e} A/cm2")
print(f"acceptors in 20 nm of fin: {ACCEPTORS*2*HALF_W*HEIGHT*20:.2f}")
print("no test failed")
```

Running it gives:

```
fin width, height: 8, 30 nm; pitch 30 nm
SiO2, HfO2, buried oxide: 1, 2, 20 nm
relative permittivity Si, SiO2, HfO2: 11.7, 3.9, 20.0
acceptors: 1.0e+17 cm^-3; gap 1.12 eV; Nv 1.8e+19 cm^-3
gate offset, back potential: 0.2, -0.3 V
masses: 0.92, 0.19 m_e; alpha = 0.1
kT/e at 300 K: 25.852 mV
Nc, n_i: 2.744e+19, 8.694e+09 cm^-3
film test, max error at h, h/2: 0.3269, 0.0835 mV
Liouville test, same: 18.6546, 4.7686 uV
coarse mesh: 680 unknowns; fine: 10883
smallest eigenvalue of K, coarse: 6.094e-03 e/(V nm)
F at zero start, at solution: 24.35690, 0.43538 eV/nm
spread of solutions from 7 starts: 2.2e-15 V
iterations from -1 V, +1.5 V: 26, 42
iterations from random starts: [39, 39, 40, 38]
steps with sigma > 1/2: 6; proven bound 2.3e+08
20 V stress: damped 14 iterations; undamped overflows
Newton history, fine mesh, V_G = 0.7 V, 10 iterations
  k, sigma, t, lambda in (eV/nm)^(1/2)
  1, 3.477e+01, 0.50000, 1.393e+01
  2, 1.570e+01, 0.50000, 6.949e+00
  3, 9.932e-01, 1.00000, 3.516e+00
  4, 9.742e-01, 1.00000, 4.025e-01
  5, 9.055e-01, 1.00000, 2.039e-01
  6, 6.276e-01, 1.00000, 7.811e-02
  7, 1.763e-01, 1.00000, 1.475e-02
  8, 8.572e-03, 1.00000, 5.808e-04
  9, 1.704e-05, 1.00000, 9.766e-07
  10, 6.370e-11, 1.00000, 3.182e-12
V_G (V), electrons (cm^-1), damped, undamped iterations; medium mesh
  0.0, 3.5240e+01, 3, 3
  0.1, 1.6374e+03, 3, 3
  0.3, 1.6221e+06, 6, 6
  0.5, 1.4720e+07, 13, 13
  0.7, 3.2866e+07, 10, 20
swing 0 to 0.1 V: 59.98; kT ln10/e: 59.53 mV/decade
electrons, coarse, medium, fine: 3.3278e+07, 3.2866e+07, 3.2729e+07 cm^-1
fine mesh, electrons per gated perimeter: 4.813e+12 cm^-2
potential centre, sidewall, top corner: 0.5136, 0.5902, 0.6489 V
density at these points: 3.694e+18, 7.147e+19, 6.918e+20 cm^-3
Fermi-Dirac change of electrons: -3.63 %
ground level above band minimum: 74.2, 100.3 meV
quantum/classical density at fixed potential: 0.2272
equal gate shift (gives about half the self-consistent loss): 38.3 mV; electrons -11.09 %
373 K: 2.34 %; back potential +0.8 V: 2.56 %
sidewall field SiO2, HfO2: 2.229, 0.435 MV/cm
peak SiO2 field, medium, fine: 2.86, 3.32 MV/cm
barriers SiO2, HfO2: 3.1, 1.5 eV; masses 0.5, 0.17 m_e
WKB transmission: 4.8e-10; gate leakage 6.6e-03 A/cm2
acceptors in 20 nm of fin: 0.48
no test failed
```
